# Turning an Elliptical Valley: How Much Does Ballistic Conductance Change?: a program that tests the result

```python
"""Ballistic conductance of one elliptical valley at fixed sheet density.

Result under test (zero temperature, small bias, wide channel, two spins):
    G/W = (2 e^2/h) sqrt(2 n/pi) (m_y/m_x)^(1/4)
so exchanging the axes changes G by sqrt(m_heavy/m_light).
x: transport axis, y: width axis, n: sheet density, W: width,
m_x, m_y: effective masses. Internal units are SI.
Independent checks: filling of a hard-wall strip, sums over k states,
and a Boltzmann solution for a channel with scattering.
"""
import numpy as np
from scipy.constants import e, h, hbar, k as k_B, m_e, pi
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

LIGHT, HEAVY = 0.19 * m_e, 0.92 * m_e
density = 5e16
orientations = {"light": (LIGHT, HEAVY), "heavy": (HEAVY, LIGHT)}


def fermi_energy(n):
    return pi * hbar**2 * n / np.sqrt(LIGHT * HEAVY)


def conductance_per_width(m_x, m_y, n):
    return 2 * e**2 / h * np.sqrt(2 * n / pi) * (m_y / m_x) ** 0.25


def fill_strip(m_x, m_y, n, width):
    """Fill hard-wall subbands to density n; return Fermi level and modes."""
    index = np.arange(1, int(width * 3e9) + 10)
    bottoms = (hbar * pi * index / width) ** 2 / (2 * m_y)

    def excess(level):
        kinetic = np.maximum(level - bottoms, 0)
        k_x = np.sqrt(2 * m_x * kinetic) / hbar
        return np.sum(2 * k_x / pi) / width / n - 1

    level = brentq(excess, bottoms[0], 5 * fermi_energy(n), xtol=1e-30)
    return level, int(np.sum(bottoms < level))


def sum_over_states(m_x, m_y, level, temperature, alpha=0.0, points=1500):
    """Density and ballistic G/W from a Cartesian grid of k states.

    alpha is the nonparabolicity in E(1 + alpha E) = quadratic form.
    """
    thermal = k_B * temperature
    top = level + 35 * thermal
    form_top = top * (1 + alpha * top)
    step_x = np.sqrt(2 * m_x * form_top) / hbar / points
    step_y = np.sqrt(2 * m_y * form_top) / hbar / points
    k_x = (np.arange(points)[:, None] + 0.5) * step_x
    k_y = (np.arange(points)[None, :] + 0.5) * step_y
    form = hbar**2 / 2 * (k_x**2 / m_x + k_y**2 / m_y)
    energy = 2 * form / (1 + np.sqrt(1 + 4 * alpha * form))
    velocity = hbar * k_x / m_x / (1 + 2 * alpha * energy)
    filling = expit((level - energy) / thermal)
    cell = step_x * step_y / (2 * pi) ** 2
    n = 2 * 4 * np.sum(filling) * cell
    window = filling * (1 - filling) / thermal
    return n, 2 * e**2 * 2 * np.sum(velocity * window) * cell


def boltzmann_transmission(length_ratio, cells=150, angles=48, sweeps=350):
    """Isotropic elastic scattering on a circle of scaled momenta.

    length_ratio = L/(maximum x velocity * scattering time).
    Returns transmitted and reflected fractions of the injected flux.
    """
    cosine = np.cos((np.arange(angles) + 0.5) * pi / (2 * angles))
    step = length_ratio / cells
    decay = np.exp(-step / cosine)
    average = cosine / step * (1 - decay)
    mean = np.linspace(1, 0, cells)
    for _ in range(sweeps):
        updated = np.zeros(cells)
        outgoing = []
        for inflow, order in ((1.0, range(cells)),
                              (0.0, range(cells - 1, -1, -1))):
            beam = np.full(angles, inflow)
            for i in order:
                difference = beam - mean[i]
                updated[i] += 0.5 * (mean[i] + difference @ average / angles)
                beam = mean[i] + difference * decay
            outgoing.append(cosine @ beam / cosine.sum())
        mean = updated
    return outgoing


E_F = fermi_energy(density)
G = {a: conductance_per_width(*m, density) for a, m in orientations.items()}
ratio = G["light"] / G["heavy"]
k_x = {a: np.sqrt(2 * m[0] * E_F) / hbar for a, m in orientations.items()}
k_y = {a: np.sqrt(2 * m[1] * E_F) / hbar for a, m in orientations.items()}
v_max = {a: np.sqrt(2 * E_F / m[0]) for a, m in orientations.items()}
dos = np.sqrt(LIGHT * HEAVY) / (pi * hbar**2)

# Zero-temperature mode count in a very wide strip at the same density.
wide = 5e-6
wide_modes = {}
for axis, masses in orientations.items():
    level, modes = fill_strip(*masses, density, wide)
    wide_modes[axis] = modes
    assert abs(level / E_F - 1) < 3e-3  # edge correction of order 1/(k W)
    assert abs(2 * e**2 / h * modes / wide / G[axis] - 1) < 3e-3
wide_ratio = wide_modes["light"] / wide_modes["heavy"]
assert abs(wide_ratio / np.sqrt(HEAVY / LIGHT) - 1) < 3e-3

# Sum of velocities over states, close to zero temperature.
alpha = 0.5 / e
E_F_nonparabolic = 2 * E_F / (1 + np.sqrt(1 + 4 * alpha * E_F))
cold, bent = {}, {}
for axis, masses in orientations.items():
    n_cold, cold[axis] = sum_over_states(*masses, E_F, 10)
    n_bent, bent[axis] = sum_over_states(*masses, E_F_nonparabolic, 10, alpha)
    assert abs(n_cold / density - 1) < 2e-3
    assert abs(n_bent / density - 1) < 2e-3
    assert abs(cold[axis] / G[axis] - 1) < 2e-3  # thermal term below 0.1 %
    assert abs(bent[axis] / G[axis] - 1) < 2e-3
    velocity_view = e**2 * dos / 2 * (2 / pi) * v_max[axis]
    assert abs(velocity_view / cold[axis] - 1) < 2e-3

# Room temperature at the same density.
T_room = 300.0
thermal = k_B * T_room
eta_F = E_F / thermal
eta = np.log(np.expm1(eta_F))
thermal_factor = quad(
    lambda u: np.sqrt(u / eta_F) * expit(u - eta) * expit(eta - u),
    0, eta + 40, limit=200)[0]
warm = {}
for axis, masses in orientations.items():
    n_warm, warm[axis] = sum_over_states(*masses, eta * thermal, T_room)
    assert abs(n_warm / density - 1) < 2e-3
    assert abs(warm[axis] / (G[axis] * thermal_factor) - 1) < 2e-3
warm_ratio = warm["light"] / warm["heavy"]
assert abs(warm_ratio / ratio - 1) < 2e-3

# A narrower strip, with its whole number of modes.
narrow = 100e-9
narrow_modes = {a: fill_strip(*m, density, narrow)[1]
                for a, m in orientations.items()}


def two_valley_ratio(fraction):
    """Zero-temperature ratio, given fraction in a valley with axes exchanged."""
    def total(first, second):
        return (conductance_per_width(*first, (1 - fraction) * density)
                + conductance_per_width(*second, fraction * density))
    a, b = orientations["light"], orientations["heavy"]
    return total(a, b) / total(b, a)


assert abs(two_valley_ratio(0.5) - 1) < 1e-12
pair_factor = 2 * conductance_per_width(LIGHT, HEAVY, density / 2) / G["light"]

# Scattering with one common relaxation time.
length, mobility = 20e-9, 0.03
tau = mobility * LIGHT / e
path, estimate, solved = {}, {}, {}
for axis, masses in orientations.items():
    sheet_conductivity = density * e**2 * tau / masses[0]
    path[axis] = sheet_conductivity / G[axis]
    assert abs(path[axis] / (pi / 2 * v_max[axis] * tau) - 1) < 1e-10
    estimate[axis] = path[axis] / (path[axis] + length)
    solved[axis], reflected = boltzmann_transmission(
        length / (v_max[axis] * tau))
    assert abs(solved[axis] + reflected - 1) < 1e-5
    assert abs(estimate[axis] / solved[axis] - 1) < 0.03  # boundary layers
scattered_ratio = ratio * solved["light"] / solved["heavy"]
assert ratio < scattered_ratio < HEAVY / LIGHT

# Common series resistance, expressed per inverse width.
series = 100e-6
series_ratio = (1 / G["heavy"] + series) / (1 / G["light"] + series)

print("Labels light/heavy name the mass along transport")
print(f"Masses: {LIGHT/m_e:.2f} and {HEAVY/m_e:.2f} free electron masses")
print(f"Sheet density: {density*1e-4:.2e} cm^-2")
print(f"Fermi energy, both orientations: {E_F/e*1e3:.2f} meV")
print(f"Conductance quantum 2e^2/h: {2*e**2/h*1e6:.3f} uS")
for axis in orientations:
    print(f"{axis}: k_x semi-axis {k_x[axis]*1e-9:.4f} nm^-1")
    print(f"{axis}: k_y semi-axis {k_y[axis]*1e-9:.4f} nm^-1")
    print(f"{axis}: modes per width {k_y[axis]/pi*1e-6:.1f} per um")
    print(f"{axis}: maximum x velocity {v_max[axis]*1e-5:.3f} x 10^7 cm/s")
    print(f"{axis}: ballistic G/W {G[axis]*1e-3:.3f} mS/um")
    print(f"{axis}: ballistic resistance x width {1e6/G[axis]:.2f} ohm um")
print(f"Ballistic conductance ratio: {ratio:.4f}")
print(f"Mass ratio (diffusive limit, common scattering time): {HEAVY/LIGHT:.4f}")
print(f"Strip {wide*1e6:.0f} um wide, modes light/heavy: "
      f"{wide_modes['light']} / {wide_modes['heavy']}")
print(f"Ratio from this mode count: {wide_ratio:.4f}")
print(f"Ratio from k-state sum at 10 K: {cold['light']/cold['heavy']:.4f}")
print(f"Thermal energy at {T_room:.0f} K: {thermal/e*1e3:.2f} meV")
print(f"G at 300 K / G at 0 K, fixed density: {thermal_factor:.4f}")
print(f"Ratio from k-state sum at 300 K: {warm_ratio:.4f}")
print(f"Strip {narrow*1e9:.0f} nm wide, modes light/heavy: "
      f"{narrow_modes['light']} / {narrow_modes['heavy']}")
print(f"Ratio in this strip: {narrow_modes['light']/narrow_modes['heavy']:.3f}")
print(f"Nonparabolicity: {alpha*e:.2f} eV^-1")
print(f"Nonparabolic Fermi energy: {E_F_nonparabolic/e*1e3:.2f} meV")
print(f"Nonparabolic ratio at 10 K: {bent['light']/bent['heavy']:.4f}")
print(f"Zero-temperature ratio, 10 % in exchanged valley: {two_valley_ratio(0.1):.3f}")
print(f"Ratio, 50 % in exchanged valley: {two_valley_ratio(0.5):.3f}")
print(f"Zero-temperature G factor for an equal valley pair, same total n: {pair_factor:.4f}")
print(f"Channel length for scattering: {length*1e9:.0f} nm")
print(f"Light-axis mobility: {mobility*1e4:.0f} cm^2/Vs")
print(f"Common scattering time: {tau*1e15:.1f} fs")
for axis in orientations:
    print(f"{axis}: mean free path for backscattering {path[axis]*1e9:.2f} nm")
    print(f"{axis}: transmission, lambda/(lambda+L) {estimate[axis]:.4f}")
    print(f"{axis}: transmission, Boltzmann solution {solved[axis]:.4f}")
print(f"Ratio with scattering (Boltzmann): {scattered_ratio:.3f}")
print(f"Series resistance x width: {series*1e6:.0f} ohm um")
print(f"Ballistic ratio with series resistance: {series_ratio:.3f}")
print("verified")
```

Output:

```
Labels light/heavy name the mass along transport
Masses: 0.19 and 0.92 free electron masses
Sheet density: 5.00e+12 cm^-2
Fermi energy, both orientations: 28.63 meV
Conductance quantum 2e^2/h: 77.481 uS
light: k_x semi-axis 0.3778 nm^-1
light: k_y semi-axis 0.8314 nm^-1
light: modes per width 264.7 per um
light: maximum x velocity 2.302 x 10^7 cm/s
light: ballistic G/W 20.506 mS/um
light: ballistic resistance x width 48.77 ohm um
heavy: k_x semi-axis 0.8314 nm^-1
heavy: k_y semi-axis 0.3778 nm^-1
heavy: modes per width 120.3 per um
heavy: maximum x velocity 1.046 x 10^7 cm/s
heavy: ballistic G/W 9.319 mS/um
heavy: ballistic resistance x width 107.31 ohm um
Ballistic conductance ratio: 2.2005
Mass ratio (diffusive limit, common scattering time): 4.8421
Strip 5 um wide, modes light/heavy: 1323 / 601
Ratio from this mode count: 2.2013
Ratio from k-state sum at 10 K: 2.2005
Thermal energy at 300 K: 25.85 meV
G at 300 K / G at 0 K, fixed density: 0.7555
Ratio from k-state sum at 300 K: 2.2005
Strip 100 nm wide, modes light/heavy: 26 / 12
Ratio in this strip: 2.167
Nonparabolicity: 0.50 eV^-1
Nonparabolic Fermi energy: 28.23 meV
Nonparabolic ratio at 10 K: 2.2005
Zero-temperature ratio, 10 % in exchanged valley: 1.462
Ratio, 50 % in exchanged valley: 1.000
Zero-temperature G factor for an equal valley pair, same total n: 1.4142
Channel length for scattering: 20 nm
Light-axis mobility: 300 cm^2/Vs
Common scattering time: 32.4 fs
light: mean free path for backscattering 11.72 nm
light: transmission, lambda/(lambda+L) 0.3695
light: transmission, Boltzmann solution 0.3639
heavy: mean free path for backscattering 5.33 nm
heavy: transmission, lambda/(lambda+L) 0.2103
heavy: transmission, Boltzmann solution 0.2085
Ratio with scattering (Boltzmann): 3.841
Series resistance x width: 100 ohm um
Ballistic ratio with series resistance: 1.394
verified
```
